**Dirac 1S density at a point nucleus and the logarithms it generates**

In units ħ = c = m = 1, with a = Zα and γ = √(1 − a²), the point-nucleus 1S density is ρ = (2a)^(2γ+1) r^(2γ−2) e^(−2ar)/[4πΓ(2γ+1)], and its ratio to the Schrödinger density ρ_S is 1 + a²L + a⁴[L²/2 + L/4 − ψ′(3)/2] + O(a⁶), where L = −ln(2ar) + ψ(3). The program asserts that the closed-form solution satisfies the radial equations symbolically, that the j = 1/2 spinor harmonics have constant norm, that the normalization, two inverse moments and the small-ball probability match quadrature, and that numerical Taylor coefficients and the a⁶ scaling of the remainder match the expansion. A shooting solution for a uniformly charged sphere of radius R, started regular at the origin, is asserted to reproduce ρ and its slope outside a very small nucleus, the r^(−2γ) admixture, the scalings ρ(0) ∝ R^(2γ−2) and ΔE ∝ R^(2γ) for Z = 82 and 40, and an exact identity for the shift. For the Uehling shift (α/π)a⁴F it asserts the spectral form of the polarization function, the one-dimensional formula for F against a nested quadrature, the coefficients A61 = −2/15 and A60 = (4/15) ln 2 − 1289/1575 extracted at small a, and the absence of the logarithm when ρ_S is used. The output gives ρ/ρ_S = 1.00059 for H at 1 fm and 6.404 for Pb⁸¹⁺ at 7 fm, where the a⁴ truncation reaches only 4.278. It also gives a finite-size shift of 65.8 eV for a 7 fm sphere in lead, and point-nucleus Uehling shifts of −215170.19 kHz for H, with a logarithmic term of −56.86 kHz, and −51.88 eV for Pb⁸¹⁺, all for infinite nuclear mass.

## Verification by program

```python
# Units hbar=c=m=1; a=Z*alpha; gam=sqrt(1-a^2); point nucleus V=-a/r, infinite mass.
# Under test: Dirac 1S density rho=(2a)^(2gam+1) r^(2gam-2) e^(-2ar)/(4 pi Gamma(2gam+1)).
# With x=2ar, rho_S=a^3/pi e^(-x), L=-ln x+3/2-euler:
#   rho/rho_S = 1 + a^2 L + a^4 (L^2/2+L/4-psi'(3)/2) + O(a^6).
# Uniform nucleus of radius R: rho(0) ~ R^(2gam-2), energy shift ~ R^(2gam).
# Uehling shift (alpha/pi) a^4 F, F=A40+A50 a+a^2(A61 ln a^-2+A60), A40=-4/15,
# A50=5pi/48, A61=-2/15, A60=4/15 ln2-1289/1575; no log with the Schroedinger density.
# G,F = r times large/small radial components; u=F/G; v=1/t spectral variable.
import math
import mpmath as mp
import sympy as sp
from sympy.physics.wigner import clebsch_gordan
from scipy import constants as C
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

mp.mp.dps = 35
alpha = C.fine_structure
mc2 = C.m_e*C.c**2/C.e
lamC = C.hbar/(C.m_e*C.c)*1e15
gam = lambda a: mp.sqrt(1-mp.mpf(a)**2)
def close(p, q, tol): assert abs(p-q) <= tol*abs(q), (p, q)

# exact solution satisfies the radial equations (rational parametrization of a, gam)
w, r = sp.symbols('w r', positive=True)
sa, sg = 2*w/(1+w**2), (1-w**2)/(1+w**2)
Gs = r**sg*sp.exp(-sa*r); Fs = -(1-sg)/sa*Gs
assert sp.simplify((sp.diff(Gs, r)-Gs/r-(1+sg+sa/r)*Fs)/Gs) == 0
assert sp.simplify((sp.diff(Fs, r)+Fs/r+(sg+sa/r-1)*Gs)/Gs) == 0
# j=1/2 spinor harmonics have constant norm
h = sp.Rational(1, 2)
for l in (0, 1):
    for th, ph in ((0.3, 1.0), (1.2, 2.0), (2.5, 4.0)):
        tot = sum(abs(float(clebsch_gordan(l, h, h, h-s, s, h))*mp.spherharm(l, int(h-s), th, ph))**2
                  for s in (h, -h) if abs(h-s) <= l)
        close(tot, 1/(4*mp.pi), 1e-12)

def rho(a, r):
    g = gam(a); return (2*a)**(2*g+1)*r**(2*g-2)*mp.exp(-2*a*r)/(4*mp.pi*mp.gamma(2*g+1))
def ratio(b, x):
    g = mp.sqrt(1-b); return 2*x**(2*g-2)/mp.gamma(2*g+1)
def coeffs(x):
    L = -mp.log(x)+mp.mpf(3)/2-mp.euler
    return L, L**2/2+L/4-(mp.pi**2/6-mp.mpf(5)/4)/2
ball = lambda a, R: mp.quad(lambda r: 4*mp.pi*r*r*rho(a, r), [0, R])
aP, aH = 82*alpha, alpha
gP = gam(aP)
for k in (0, 1, 2):
    num = mp.quad(lambda r: 4*mp.pi*r**(2-k)*rho(aP, r), [0, 1, 5, 20, 120])
    close(num, (2*aP)**k*mp.gamma(2*gP+1-k)/mp.gamma(2*gP+1), 1e-12)
close(ball(aP, 1e-6/(2*aP)), mp.mpf(1e-6)**(2*gP+1)/mp.gamma(2*gP+2), 1e-5)
for x in (mp.mpf('1e-4'), mp.mpf('0.3'), mp.mpf(4)):
    close(ratio(mp.mpf(aP)**2, x), rho(aP, x/(2*aP))/(mp.mpf(aP)**3/mp.pi*mp.exp(-x)), 1e-13)
    t = mp.taylor(lambda b: ratio(b, x), 0, 2); c1, c2 = coeffs(x)
    close(t[0], 1, 1e-15); close(t[1], c1, 1e-12); close(t[2], c2, 1e-12)
x = mp.mpf('1e-4'); c1, c2 = coeffs(x)
rem = lambda a: ratio(a**2, x)-1-c1*a**2-c2*a**4
close(rem(mp.mpf('0.02'))/rem(mp.mpf('0.01')), 64, 5e-3)

# shooting for a uniform nucleus: regular start, exponent gam never imposed
def solve(a, R):
    V = lambda r: -a/r if r >= R else -a*(3-r*r/R**2)/(2*R)
    s0, sR, sm, s1 = math.log(R*1e-5), math.log(R), math.log(1/a), math.log(20/a)
    def rhs(s, y, E):
        r = math.exp(s); v = V(r); u = y[0]; p = (1+E-v)*r
        d = [-2*u-(E-v-1)*r-p*u*u]
        if len(y) > 1: d += [p*u, r**3*math.exp(2*y[1])*(1+u*u)]
        return d
    def run(E, full):
        o = dict(method='DOP853', rtol=1e-12, atol=1e-14, args=(E,), dense_output=full)
        r0 = math.exp(s0)
        A = solve_ivp(rhs, (s0, sR), [-(E-V(r0)-1)*r0/3]+([0., 0.] if full else []), **o)
        B = solve_ivp(rhs, (sR, sm), A.y[:, -1], **o)
        D = solve_ivp(rhs, (s1, sm), [-math.sqrt((1-E)/(1+E))]+([-20., 0.] if full else []), **o)
        return A, B, D
    def miss(E):
        A, B, D = run(E, False); return B.y[0, -1]-D.y[0, -1]
    g = math.sqrt(1-a*a)
    E = brentq(miss, g-0.05*(1-g), g+0.05*(1-g), xtol=1e-13)
    A, B, D = run(E, True)
    sh = B.y[1, -1]-D.y[1, -1]
    N = B.y[2, -1]-math.exp(2*sh)*D.y[2, -1]
    def Gu(r):
        s = math.log(r)
        y, e = (A.sol(s), 0.) if s < sR else ((B.sol(s), 0.) if s < sm else (D.sol(s), sh))
        return r*math.exp(y[1]+e)/math.sqrt(N), y[0]
    return dict(dE=E-g, rho0=1/(4*math.pi*N), Gu=Gu, V=V, s=(s0, sR, sm, s1))
def dens(S, r):
    G, u = S['Gu'](r); return G*G*(1+u*u)/(4*math.pi*r*r)
g = float(gP); u0 = -(1-g)/aP
tiny = solve(aP, 1e-6)
for rr in (1e-3, 1e-2, 0.1, 1.0, 5.0):
    close(dens(tiny, rr), float(rho(aP, rr)), 2e-4)
slope = math.log(dens(tiny, 2e-3)/dens(tiny, 1e-3))/math.log(2)
assert abs(slope-(2*g-2)) < 3e-3      # e^(-2ar) contributes about -0.002
adm = math.log((tiny['Gu'](1e-3)[1]-u0)/(tiny['Gu'](1e-4)[1]-u0))/math.log(10)
assert abs(adm+2*g) < 5e-3
sl = {}
for Z, R in ((82, 1e-3), (40, 4e-3)):
    S1, S2 = solve(Z*alpha, R), solve(Z*alpha, R/2); gz = float(gam(Z*alpha))
    sl[Z] = (R, math.log(S1['dE']/S2['dE'])/math.log(2), math.log(S1['rho0']/S2['rho0'])/math.log(2), gz)
    assert abs(sl[Z][1]-2*gz) < 5e-3 and abs(sl[Z][2]-(2*gz-2)) < 5e-3   # corrections O(aR)
RP = 7/lamC
S7 = solve(aP, RP)
n0 = math.sqrt((1+g)/2*(2*aP)**(2*g+1)/math.gamma(2*g+1))
def prod(s):
    rr = math.exp(s); G, u = S7['Gu'](rr)
    return rr*G*n0*rr**g*math.exp(-aP*rr)*(1+u*u0)
s0, sR, sm, s1 = S7['s']; o = dict(epsabs=0, epsrel=1e-9, limit=200)
overlap = sum(quad(prod, p, q, **o)[0] for p, q in ((s0, sR), (sR, sm), (sm, s1)))
source = quad(lambda s: prod(s)*(S7['V'](math.exp(s))+aP/math.exp(s)), s0, sR, **o)[0]
close(S7['dE']*overlap, source, 1e-6)

# Uehling
wt = lambda v: mp.sqrt(1-v*v)*(1+v*v/2)/v
for q in (0.5, 3, 30):
    close(mp.quad(lambda v: wt(v)*q*q*v*v/(q*q*v*v+4), [0, .05, .3, 1])*2/3,
          2*mp.quad(lambda y: y*(1-y)*mp.log(1+y*(1-y)*q*q), [0, .01, .5, .99, 1]), 1e-12)
I = {n: mp.quad(lambda v: wt(v)*v**n, [0, 1]) for n in (2, 3, 4)}
K = mp.quad(lambda v: -wt(v)*v*v*mp.log(v), [0, 1])
close(I[2], mp.mpf(2)/5, 1e-25); close(I[3], 5*mp.pi/64, 1e-25); close(I[4], mp.mpf(6)/35, 1e-25)
close(K, mp.mpf(77)/150-2*mp.log(2)/5, 1e-25)
A40, A50, A61 = -mp.mpf(4)/15, 5*mp.pi/48, -mp.mpf(2)/15
A60 = 4*mp.log(2)/15-mp.mpf(1289)/1575
def FU(a, dirac=True):
    a = mp.mpf(a); gg = gam(a) if dirac else mp.mpf(1)
    return -2/(3*gg*a*a)*mp.quad(lambda v: wt(v)*(a*v/(1+a*v))**(2*gg), [0, 1])
def screen(rr):
    f = lambda z: math.tanh(z)**2*(1+0.5/math.cosh(z)**2)*math.exp(-2*rr*math.cosh(z))
    return quad(f, 0, math.acosh(1+25/rr), epsabs=0, epsrel=1e-10, limit=200)[0]
cn = (2*aP)**(2*g+1)/math.gamma(2*g+1)
nest = quad(lambda s: cn*math.exp(2*g*s-2*aP*math.exp(s))*screen(math.exp(s)),
            math.log(1e-9), math.log(20), epsabs=1e-13, epsrel=1e-9, limit=200)[0]
close(-2*nest/(3*aP**3), float(FU(aP)), 1e-7)
fit = {}
for d in (True, False):
    a1, a2 = mp.mpf('1e-6'), mp.mpf('1e-7')
    G1, G2 = [(FU(a, d)-A40-A50*a)/a**2 for a in (a1, a2)]
    c = (G2-G1)/(mp.log(a2**-2)-mp.log(a1**-2)); fit[d] = (c, G2-c*mp.log(a2**-2))
assert abs(fit[True][0]-A61) < 1e-5 and abs(fit[True][1]-A60) < 1e-4
assert abs(fit[False][0]) < 1e-5 and abs(fit[False][1]+mp.mpf(12)/35) < 1e-4

f = float
print(f"1/alpha = {1/alpha:.6f}; mc^2 = {mc2:.2f} eV; hbar/mc = {lamC:.4f} fm")
print(f"psi(3) = {f(mp.psi(0,3)):.6f}; psi'(3) = {f(mp.psi(1,3)):.6f}")
print(f"gamma=1/2 at Z = {math.sqrt(3)/2/alpha:.2f}")
print(f"I2,I3,I4,K = {f(I[2]):.6f}, {f(I[3]):.6f}, {f(I[4]):.6f}, {f(K):.6f}")
print(f"closed form A40,A50 = {f(A40):.6f}, {f(A50):.6f}; A61,A60 = {f(A61):.6f}, {f(A60):.6f}")
print(f"extracted, Dirac density: log coeff {f(fit[True][0]):.5f}, const {f(fit[True][1]):.5f}")
print(f"extracted, Schroedinger density: log coeff {f(fit[False][0]):.1e}, const {f(fit[False][1]):.5f}")
for name, Z, Rfm, unit, cv in (('H', 1, 1, 'kHz', C.e/C.h/1e3), ('Pb81+', 82, 7, 'eV', 1.0)):
    a = mp.mpf(Z*alpha); gg = gam(a); x = 2*a*Rfm/lamC; c1, c2 = coeffs(x)
    print(f"--- {name}, Z = {Z}, probe radius {Rfm} fm")
    print(f"Z alpha = {f(a):.7f}; (Z alpha)^2 = {f(a*a):.6e}; gamma = {f(gg):.8f}")
    print(f"2gamma-2 = {f(2*gg-2):.6e}; Gamma(2gamma+1) = {f(mp.gamma(2*gg+1)):.7f}")
    print(f"binding energy = {f((1-gg)*mc2):.4f} eV; a0/Z = {f(lamC/a):.2f} fm")
    print(f"x = {f(x):.6e}; L = {f(c1):.5f}; a^4 coefficient = {f(c2):.5f}")
    print(f"rho/rho_S exact = {f(ratio(a*a, x)):.8f}")
    print(f"  to a^2 = {f(1+c1*a**2):.8f}; to a^4 = {f(1+c1*a**2+c2*a**4):.8f}")
    lnx = mp.log(mp.gamma(2*gg+1))/(2*gg-2)
    print(f"rho=2 rho_S at log10(r/fm) = {f((lnx+mp.log(lamC/(2*a)))/mp.log(10)):.3f}")
    PS = mp.quad(lambda y: y*y*mp.exp(-y)/2, [0, x])
    print(f"P(r<probe): Dirac {f(ball(a, Rfm/lamC)):.5e}; Schroedinger {f(PS):.5e}")
    pre = alpha/mp.pi*a**4*mc2*cv; lg = mp.log(a**-2)
    terms = (A40, A50*a, A61*a*a*lg, A60*a*a); Fe = FU(a)
    print(f"(alpha/pi)a^4 mc^2 = {f(pre):.4f} {unit}; ln a^-2 = {f(lg):.5f}")
    print("Uehling terms A40,A50,A61,A60 = "+", ".join(f"{f(pre*t_):.4f}" for t_ in terms)+f" {unit}")
    print(f"F exact = {f(Fe):.8f}; series = {f(sum(terms)):.8f}; Schroedinger = {f(FU(a, False)):.8f}")
    print(f"Uehling shift exact = {f(pre*Fe):.4f} {unit}; series = {f(pre*sum(terms)):.4f} {unit}")
    if Z == 1:
        assert abs(Fe-sum(terms)) < 3*a**3 and abs(terms[2]) > 100*abs(Fe-sum(terms))*0.5
print("--- shooting, uniform sphere (R in hbar/mc where no unit is shown)")
print(f"Z=82, R=1e-6: dln rho/dln r (r=1e-3..2e-3) = {slope:.5f}")
print(f"Z=82, R=1e-6: admixture exponent = {adm:.5f}; -2gamma = {-2*g:.5f}")
for Z in sl:
    R, se, sr, gz = sl[Z]
    print(f"Z={Z}, R={R:g} and half: dln dE/dln R = {se:.4f}; 2gamma = {2*gz:.4f}")
    print(f"   dln rho(0)/dln R = {sr:.4f}; 2gamma-2 = {2*gz-2:.4f}")
print(f"Z=82, R=7 fm = {RP:.6f}: shift = {S7['dE']*mc2:.3f} eV; identity = {source/overlap*mc2:.3f} eV")
print(f"  nonrelativistic (2/5)a^4 R^2 mc^2 = {0.4*aP**4*RP**2*mc2:.3f} eV")
print(f"  rho(0)/rho_S(0) = {S7['rho0']/(aP**3/math.pi):.4f}; overlap = {overlap:.8f}")
print("all tests passed")
```

It prints:

```
1/alpha = 137.035999; mc^2 = 510998.95 eV; hbar/mc = 386.1593 fm
psi(3) = 0.922784; psi'(3) = 0.394934
gamma=1/2 at Z = 118.68
I2,I3,I4,K = 0.400000, 0.245437, 0.171429, 0.236074
closed form A40,A50 = -0.266667, 0.327249; A61,A60 = -0.133333, -0.633573
extracted, Dirac density: log coeff -0.13333, const -0.63354
extracted, Schroedinger density: log coeff -6.7e-08, const -0.34285
--- H, Z = 1, probe radius 1 fm
Z alpha = 0.0072974; (Z alpha)^2 = 5.325135e-05; gamma = 0.99997337
2gamma-2 = -5.325206e-05; Gamma(2gamma+1) = 1.9999017
binding energy = 13.6059 eV; a0/Z = 52917.72 fm
x = 3.779452e-05; L = 11.10613; a^4 coefficient = 64.25214
rho/rho_S exact = 1.00059160
  to a^2 = 1.00059142; to a^4 = 1.00059160
rho=2 rho_S at log10(r/fm) = -5648.103
P(r<probe): Dirac 9.00301e-15; Schroedinger 8.99752e-15
(alpha/pi)a^4 mc^2 = 813862.7026 kHz; ln a^-2 = 9.84049
Uehling terms A40,A50,A61,A60 = -217030.0540, 1943.5473, -56.8640, -27.4586 kHz
F exact = -0.26438143; series = -0.26438222; Schroedinger = -0.26429674
Uehling shift exact = -215170.1858 kHz; series = -215170.8293 kHz
--- Pb81+, Z = 82, probe radius 7 fm
Z alpha = 0.5983829; (Z alpha)^2 = 3.580621e-01; gamma = 0.80121027
2gamma-2 = -3.975795e-01; Gamma(2gamma+1) = 1.4322279
binding energy = 101581.3447 eV; a0/Z = 645.34 fm
x = 2.169406e-02; L = 4.75350; a^4 coefficient = 12.28880
rho/rho_S exact = 6.40404881
  to a^2 = 2.70204870; to a^4 = 4.27757642
rho=2 rho_S at log10(r/fm) = 2.116
P(r<probe): Dirac 1.23671e-05; Schroedinger 1.67421e-06
(alpha/pi)a^4 mc^2 = 152.1781 eV; ln a^-2 = 1.02705
Uehling terms A40,A50,A61,A60 = -40.5808, 29.7996, -7.4617, -34.5229 eV
F exact = -0.34088389; series = -0.34673793; Schroedinger = -0.14735629
Uehling shift exact = -51.8751 eV; series = -52.7659 eV
--- shooting, uniform sphere (R in hbar/mc where no unit is shown)
Z=82, R=1e-6: dln rho/dln r (r=1e-3..2e-3) = -0.39930
Z=82, R=1e-6: admixture exponent = -1.60196; -2gamma = -1.60242
Z=82, R=0.001 and half: dln dE/dln R = 1.6017; 2gamma = 1.6024
   dln rho(0)/dln R = -0.3986; 2gamma-2 = -0.3976
Z=40, R=0.004 and half: dln dE/dln R = 1.9118; 2gamma = 1.9129
   dln rho(0)/dln R = -0.0885; 2gamma-2 = -0.0871
Z=82, R=7 fm = 0.018127: shift = 65.783 eV; identity = 65.783 eV
  nonrelativistic (2/5)a^4 R^2 mc^2 = 8.611 eV
  rho(0)/rho_S(0) = 6.5030; overlap = 0.99999934
all tests passed
```
